# How often does an ion hit a moving gas?

**Student:** I have an O₂⁺ ion entering the presheath of an oxygen plasma with speed $v$. The molecules have number density $n$ and the cross section is $\sigma$. So the collision rate is $n\sigma v$ and the free path is $1/(n\sigma)$. What is left to derive?

**Lecturer:** The motion of the molecules. Let me state the premises first.

1. The molecules have mass $M$ and are spread uniformly and independently with number density $n$. Their velocities $\mathbf u$ follow the Maxwell distribution at temperature $T$, with no mean flow:
$$f(\mathbf u)=\frac{1}{\pi^{3/2}c^3}\,e^{-u^2/c^2},\qquad c=\sqrt{\frac{2k_BT}{M}} .$$
2. A collision occurs when the centres of ion and molecule come within a distance $d$. The cross section is $\sigma=\pi d^2$, whatever the relative speed. There are no forces at larger separation.
3. The ion has a definite velocity $\mathbf v$, and we write $s=v/c$.

Here $c$ is the most probable molecular speed, not the speed of light.

**Student:** Fine. Where does my $n\sigma v$ fail?

**Lecturer:** Take the molecules with velocities in a small element $d^3u$ around $\mathbf u$. Their density is $n f(\mathbf u)\,d^3u$. In the frame where they are at rest, the ion moves with $\mathbf g=\mathbf v-\mathbf u$. A sphere of radius $d$ around it sweeps the new volume $\sigma g\,dt$ in a time $dt$. The expected number of centres met is the density times that volume. Summing over all $\mathbf u$ gives the rate
$$\nu=n\sigma\int f(\mathbf u)\,|\mathbf v-\mathbf u|\,d^3u=n\sigma\langle g\rangle .$$
Your formula replaces $\langle g\rangle$ by $v$.

**Student:** But as many molecules run towards the ion as away from it. Surely that averages out to $v$.

**Lecturer:** The average *vector* is $\langle\mathbf g\rangle=\mathbf v$. The rate needs the average *length*. The length of an average vector cannot exceed the average length, and the two are equal only if all the vectors share one direction. Here the directions differ, so $\langle g\rangle>v$.

**Student:** Then I'll take the root mean square. The cross term vanishes, $\langle u^2\rangle=\tfrac32c^2$, and I get $\sqrt{v^2+\tfrac32c^2}$. Done?

**Lecturer:** That is the root of $\langle g^2\rangle$. Since $g$ has a spread, $\langle g^2\rangle>\langle g\rangle^2$, so your value is too high. We have to do the integral.

## The integral

**Student:** It has a square root of $v^2+u^2-2\mathbf v\cdot\mathbf u$ in it. That looks unpleasant.

**Lecturer:** Then use $\mathbf g$ as the integration variable. With $\mathbf u=\mathbf v-\mathbf g$ at fixed $\mathbf v$, the volume element is unchanged, $d^3u=d^3g$, and the square root becomes simply $g$:
$$\langle g\rangle=\frac{1}{\pi^{3/2}c^3}\int g\,e^{-|\mathbf g-\mathbf v|^2/c^2}\,d^3g .$$
Put the polar axis along $\mathbf v$, let $\mu$ be the cosine of the polar angle, and set $x=g/c$. The azimuth gives $2\pi$, so
$$\frac{\langle g\rangle}{c}=\frac{2}{\sqrt\pi}\int_0^\infty x^3e^{-x^2-s^2}\left[\int_{-1}^{1}e^{2sx\mu}\,d\mu\right]dx .$$

**Student:** The inner integral is elementary: $\sinh(2sx)/(sx)$.

**Lecturer:** Right. Write the hyperbolic sine as half the difference of two exponentials and complete the squares:
$$\frac{\langle g\rangle}{c}=\frac{1}{\sqrt\pi\,s}\int_0^\infty x^2\left[e^{-(x-s)^2}-e^{-(x+s)^2}\right]dx .$$
Now substitute $y=x-s$ in the first term and $y=x+s$ in the second. The integral, call it $J$, becomes
$$J=\int_{-s}^{\infty}(y+s)^2e^{-y^2}dy-\int_s^\infty(y-s)^2e^{-y^2}dy .$$

**Student:** The lower limits differ, so I cannot subtract the integrands.

**Lecturer:** You can above $y=s$. Split the first integral there. Between $-s$ and $s$ the term $2sy$ is odd and drops out. Above $s$ the squares differ by $4sy$. Hence
$$J=\int_{-s}^{s}(y^2+s^2)e^{-y^2}dy+\int_s^\infty4sy\,e^{-y^2}dy .$$
The pieces are as follows.

- Integration by parts gives $\int_{-s}^{s}y^2e^{-y^2}dy=-s\,e^{-s^2}+\frac{\sqrt\pi}{2}\,\mathrm{erf}\,s$.
- The definition $\mathrm{erf}\,s=\frac{2}{\sqrt\pi}\int_0^se^{-y^2}dy$ gives $\int_{-s}^{s}s^2e^{-y^2}dy=\sqrt\pi\,s^2\,\mathrm{erf}\,s$.
- The last integral is $2s\,e^{-s^2}$.

Their sum is $J=s\,e^{-s^2}+\sqrt\pi\left(s^2+\tfrac12\right)\mathrm{erf}\,s$. Dividing by $\sqrt\pi\,s$ yields
$$\boxed{\;\langle g\rangle=c\left[\frac{e^{-s^2}}{\sqrt\pi}+\left(s+\frac{1}{2s}\right)\mathrm{erf}\,s\right],\qquad \nu=n\sigma\langle g\rangle\;}$$

## Objections

**Student:** There is a $1/(2s)$. The rate blows up for an ion at rest!

**Lecturer:** Look at what multiplies it. For small $s$, $\mathrm{erf}\,s\approx2s/\sqrt\pi$, so that product tends to $1/\sqrt\pi$. The exponential term supplies another $1/\sqrt\pi$. Therefore
$$\langle g\rangle\to\frac{2c}{\sqrt\pi}\qquad(s\to0),$$
which is the mean molecular speed, as it must be when the ion stands still.

**Student:** And for a fast ion I want my $v$ back.

**Lecturer:** You get it, with a correction. For large $s$ the exponential vanishes faster than any power of $1/s$, and so does $1-\mathrm{erf}\,s$. What remains is
$$\langle g\rangle\simeq c\left(s+\frac1{2s}\right)=v\left(1+\frac{1}{2s^2}\right).$$

**Student:** My root mean square would give $v\left(1+\frac{3}{4s^2}\right)$. Why is the true coefficient smaller?

**Lecturer:** Expand the length of $\mathbf g$ for $u\ll v$. With $u_\parallel$ along $\mathbf v$ and $u_\perp$ across it,
$$g\simeq v-u_\parallel+\frac{u_\perp^2}{2v}.$$
The parallel part averages to zero, which is the cancellation you had in mind. The transverse part does not. Each velocity component has variance $c^2/2$, so $\langle u_\perp^2\rangle=c^2$ and the correction is $c^2/(2v)=v/(2s^2)$. Your root mean square also counts the variance of $u_\parallel$, which does not contribute to the mean length at this order.

## From rate to free path

**Student:** Now the free path. Do I divide the relative speed by the rate?

**Lecturer:** No. That would return $1/(n\sigma)$, a distance in relative motion. We want the distance covered in the laboratory, where the gas has no mean flow. Add a fourth premise: the ion keeps its velocity until its next collision, so the presheath field is left out over that flight. Since the molecules are independently placed, the number met in a time $t$ is Poisson distributed with mean $\nu t$. The chance of meeting none is $e^{-\nu t}$, and the mean free time is
$$\int_0^\infty t\,\nu e^{-\nu t}dt=\frac1\nu .$$
The ion covers $v$ per unit time, so
$$\lambda=\frac{v}{\nu}=\frac{v}{n\sigma\langle g\rangle}.$$
Because $\langle g\rangle>v$, this is shorter than $1/(n\sigma)$.

**Student:** I remember $1/(\sqrt2\,n\sigma)$. Have you lost the $\sqrt2$?

**Lecturer:** That belongs to a different question, in which the test particle is itself drawn from the same Maxwell distribution. Then each component of $\mathbf g$ is the difference of two independent Gaussian variables, and its variance doubles. This replaces $c$ by $\sqrt2\,c$ in the mean speed, so $\langle g\rangle=\sqrt2\cdot2c/\sqrt\pi$. Mean speed divided by mean rate is then $1/(\sqrt2\,n\sigma)$. Averaging our boxed formula over that distribution gives the same $\langle g\rangle$. Your ion has one definite speed, so it needs the formula before that average.

## The ion at the presheath edge

**Student:** Then give me numbers. The ion enters with a kinetic energy of 0.1 eV.

**Lecturer:** Let the gas be O₂ at 300 K and 1 Pa. I give ion and molecule the same mass, 32 amu, and use an assumed hard-sphere cross section of 1 nm². The rate and path below are therefore those of the model.

The ideal-gas law gives $n=p/(k_BT)=$ 2.41 × 10²⁰ m⁻³. The two speeds are $c=$ 395 m/s and $v=$ 777 m/s. With equal masses, $s^2$ is the ion energy divided by $k_BT$, and $s=$ 1.97.

The bracket in the boxed formula has the terms

- $e^{-s^2}/\sqrt\pi=$ 0.0118,
- $\left(s+\frac{1}{2s}\right)\mathrm{erf}\,s=$ 2.209.

| Quantity | Value |
|---|---|
| $\langle g\rangle$ | 877 m/s |
| $\nu=n\sigma\langle g\rangle$ | 2.12 × 10⁵ s⁻¹ |
| $1/(n\sigma)$, molecules at rest | 4.14 mm |
| $\lambda=v/\nu$ | 3.67 mm |

**Student:** So my first formula made the path too long by a factor of 1.13. And the root mean square?

**Lecturer:** It would put the rate 4.3 percent too high. The fast-ion form $v\left(1+\frac1{2s^2}\right)$ agrees with the full $\langle g\rangle$ here to within one part in a thousand. For this model ion, then, the mean free path at its entry speed is 3.67 mm.